# Long-range electron-phonon vertex of a polar slab and its periodic images

A polar monolayer is computed in a cell repeated every 2 nm along its normal, with the ordinary Coulomb interaction. For the parameters used below, the coupling of an electron to the longitudinal optical phonon comes out as 5980 meV at \(q=0.01\ \mathrm{nm^{-1}}\). The isolated layer has 298 meV. A finer grid of \(\mathbf q\) makes matters worse, because the computed coupling grows as \(1/q\) while the true one stays finite. The cure needs the vertex of one layer, the vertex of a stack, and the condition that separates them.

## Conventions

The layer lies normal to \(z\), and \(\mathbf q\) is in the plane. Fields vary as \(e^{i\mathbf q\cdot\mathbf r}\), the electron has charge \(-e\), and the coupling Hamiltonian is \(N^{-1/2}\sum g\,c^\dagger_{\mathbf k+\mathbf q}c_{\mathbf k}(b_{\mathbf q}+b^\dagger_{-\mathbf q})\) for \(N\) cells of area \(A\). The displacement belonging to \(g\) is then \(u=\sqrt{\hbar/2M\omega}\), and a mode of effective charge \(Z\) carries the dipole per area

\[
d=\frac{eZu}{A},\qquad g=-e\int\rho_{mn}(z)\,\phi(z)\,dz .
\]

With several atoms, \(Zu\) becomes \(\sum_\kappa \mathbf Z_\kappa\cdot\mathbf e_\kappa\sqrt{\hbar/2M_\kappa\omega}\). Here \(\rho_{mn}\) is the overlap density of the two electron states integrated over the plane. Within one band its integral tends to 1 as \(q\to0\). The part of \(\mathbf d\) along \(\hat{\mathbf q}\) is \(d_L\), and the normal part is \(d_z\). An in-plane dipole transverse to \(\mathbf q\) has no divergence and makes no potential.

## Stage 1: a bare sheet

Put the dipoles in the plane \(z=0\) with no electronic screening. The charge density is minus the divergence of the polarization,

\[
\rho=-iq\,d_L\,\delta(z)-d_z\,\delta'(z).
\]

Poisson's equation, \(\phi''-q^2\phi=-\rho/\varepsilon_0\), has the decaying Green function \(e^{-q|z-z'|}/(2\varepsilon_0q)\): its slope jumps by \(-1/\varepsilon_0\) at \(z=z'\), as required. The first charge gives \(-id_Le^{-q|z|}/2\varepsilon_0\). For the second, integration by parts moves the derivative onto \(z'\), and \(\partial_{z'}e^{-q|z-z'|}=q\,\mathrm{sgn}(z-z')e^{-q|z-z'|}\). Together,

\[
\phi(z)=\frac{e^{-q|z|}}{2\varepsilon_0}\left[-id_L+\mathrm{sgn}(z)\,d_z\right].
\]

**Limit \(q\to0\).** The in-plane dipoles make a charge proportional to \(q\), and the kernel supplies \(1/q\), so the product is finite. It still depends on direction, since \(d_L=\hat{\mathbf q}\cdot\mathbf d\) changes sign with \(\hat{\mathbf q}\). The normal dipoles give the potential step \(d_z/\varepsilon_0\) of a double layer.

**A second case.** If a mode has \(d_z=id_L\), the bracket vanishes above the sheet and equals \(-2id_L\) below it. The relative phase of the two dipoles therefore matters. For real \(d_L\), \(d_z\) and \(\rho_{mn}\) the two terms are a quarter period apart and their squares add in \(|g|^2\).

Now repeat the sheet at \(z=nL\), all sheets moving in phase. For \(|z|\le L/2\) the in-plane term needs a geometric series:

\[
\sum_n e^{-q|z-nL|}=e^{-q|z|}+\frac{(e^{q|z|}+e^{-q|z|})e^{-qL}}{1-e^{-qL}}
=\frac{\cosh q(L/2-|z|)}{\sinh(qL/2)} .
\]

The last form follows by combining the fractions and multiplying above and below by \(e^{qL/2}\). For \(qL\ll1\) it is \(2/(qL)\), and \(\phi\to-id_L/(\varepsilon_0qL)\). This is the potential of a bulk crystal with polarization \(d_L/L\). The fields of neighbouring sheets reach a distance \(1/q\), so at small \(q\) about \(2/(qL)\) sheets contribute instead of one.

## Stage 2: a slab that screens

Real layers screen. Take a slab \(|z|<h\), \(h=t/2\), with local, uniform high-frequency permittivities \(\varepsilon_\parallel\) and \(\varepsilon_\perp\), and uniform polarization \((P_L,P_z)\) produced by the ions at fixed electric field. From \(\nabla\cdot\mathbf D=0\) with \(\mathbf D=-\varepsilon_0\varepsilon\nabla\phi+\mathbf P\),

\[
\partial_z(\varepsilon_\perp\partial_z\phi)-\varepsilon_\parallel q^2\phi=\frac{iqP_L+\partial_zP_z}{\varepsilon_0}.
\]

At the faces \(\phi\) and \(D_z=-\varepsilon_0\varepsilon_\perp\phi'+P_z\) are continuous.

The in-plane dipole is defined at zero in-plane field, so \(d_L=P_Lt\). The normal dipole is defined for the isolated slab at \(q=0\), where \(D_z=0\) and the internal field is \(E_z=-P_z/(\varepsilon_0\varepsilon_\perp)\). Adding the electronic response,

\[
\frac{d_z}{t}=P_z+\varepsilon_0(\varepsilon_\perp-1)E_z=\frac{P_z}{\varepsilon_\perp}.
\]

Thus \(d_z\) already contains the screening by \(\varepsilon_\perp\).

**What the surroundings do.** Consider \(z>h\). An isolated slab has \(\phi\propto e^{-qz}\), hence \(\phi'=-q\phi\) at the face. In a stack, periodicity gives \(\phi(L-z)=\phi(-z)\). An even potential is then symmetric about \(L/2\) and varies as \(\cosh q(L/2-z)\); an odd one is antisymmetric there and varies as \(\sinh q(L/2-z)\). At the face,

\[
\phi'_{\rm even}=-qT\phi,\qquad \phi'_{\rm odd}=-\frac{q}{T}\phi,\qquad
T=\tanh\frac{q(L-t)}{2}.
\]

Setting \(T=1\) recovers the isolated slab. In this model the images enter the potential inside the slab through \(T\) alone.

**In-plane dipoles.** Define \(k=q\sqrt{\varepsilon_\parallel/\varepsilon_\perp}\), \(\bar\varepsilon=\sqrt{\varepsilon_\parallel\varepsilon_\perp}\) and \(\tau=\tanh kh\), so that \(\varepsilon_\perp k=q\bar\varepsilon\). Inside, \(\phi=\phi_p+B\cosh kz\) with \(\phi_p=-iP_L/(\varepsilon_0\varepsilon_\parallel q)\). If \(F\) is the face value, continuity gives

\[
\phi_p+B\cosh kh=F,\qquad q\bar\varepsilon B\sinh kh=-qTF .
\]

The second equation gives \(B=-TF/(\bar\varepsilon\sinh kh)\). Inserted in the first, it yields \(F[1+T/(\bar\varepsilon\tau)]=\phi_p\), or

\[
F_{\rm even}=\phi_p\,\frac{\bar\varepsilon\tau}{T+\bar\varepsilon\tau}.
\]

For \(kh\ll1\), \(\bar\varepsilon\tau\simeq\bar\varepsilon kh=\varepsilon_\parallel qt/2\equiv x\), and \(\phi_px=-iP_Lh/\varepsilon_0=-id_L/2\varepsilon_0\). Therefore

\[
F_{\rm even}\simeq-\frac{i\,d_L}{2\varepsilon_0\,(T+x)} .
\]

The potential is nearly uniform across the slab. The centre exceeds the face by \(-B(\cosh kh-1)\simeq TF\,qh/(2\varepsilon_\perp)\), a small fraction of \(F\).

**Normal dipoles.** Inside, \(\phi=B\sinh kz\) and \(F=B\sinh kh\). Continuity of \(D_z\) reads

\[
P_z-\varepsilon_0q\bar\varepsilon\frac{F}{\tau}=\varepsilon_0\frac{q}{T}F
\quad\Rightarrow\quad
F_{\rm odd}=\frac{P_z\,\tau}{\varepsilon_0q(\bar\varepsilon+\tau/T)} .
\]

For the isolated thin slab, \(\tau\simeq kh\) may be dropped beside \(\bar\varepsilon\). Since \(k/(q\bar\varepsilon)=1/\varepsilon_\perp\), this leaves \(F_{\rm odd}=P_zh/(\varepsilon_0\varepsilon_\perp)=d_z/2\varepsilon_0\). The step must not be divided by \(\varepsilon_\perp\) a second time.

Collecting both parts, the vertex of the isolated slab to leading order in \(kh\) is

\[
\boxed{\,g=\frac{ie}{2\varepsilon_0}\,\frac{d_L}{1+\varepsilon_\parallel qt/2}-\frac{e}{2\varepsilon_0}\,d_z\langle s\rangle\,}
\]

Here \(s=z/h\) inside and \(\pm1\) just outside, and the average is over \(\rho_{mn}\). The first term is written for an intraband density of unit weight; in general it is multiplied by \(\int\rho_{mn}dz\). If the layer and the electron state are mirror symmetric, \(\langle s\rangle=0\) and normal dipoles do not scatter within that band at this order.

## Stage 3: the two limits of the stack

**First \(q\to0\), with \(L\) fixed.** Then \(T\simeq q(L-t)/2\), so \(T+x\simeq\tfrac q2[L+(\varepsilon_\parallel-1)t]\), and

\[
g_{\rm stack}\to\frac{ie\,d_L}{\varepsilon_0q\,[L+(\varepsilon_\parallel-1)t]}
=\frac{ie}{\varepsilon_0q}\,\frac{eZu}{AL\,\varepsilon_{3D}},\qquad
\varepsilon_{3D}=1+(\varepsilon_\parallel-1)\frac tL .
\]

This is the three-dimensional Fröhlich vertex of a crystal with cell volume \(AL\) and the volume-averaged permittivity. It is right for a real stack of such layers vibrating in phase. It is spurious when the repetition is a device of the calculation.

**First \(L\to\infty\), with \(q\) fixed.** Now \(T\to1\) and the isolated vertex returns. The limits do not commute, so no finite period is sufficient for all \(q\). The relative excess of the in-plane vertex is

\[
\frac{1+x}{T+x}-1=\frac{1-T}{T+x}\simeq\frac{2e^{-q(L-t)}}{1+x}\qquad[q(L-t)\gg1],
\]

because \(1-\tanh y\simeq2e^{-2y}\). A fixed accuracy thus demands a period growing roughly as \(1/q\).

**Normal dipoles in the stack.** As \(q\to0\), \(\tau/T\to kt/[q(L-t)]\). Dividing by \(\bar\varepsilon\) turns \(k/q\) into \(1/\varepsilon_\perp\), so

\[
F_{\rm odd}\to\frac{d_z}{2\varepsilon_0}R,\qquad
R=\frac{1}{1+t/[\varepsilon_\perp(L-t)]}=\frac{\varepsilon_\perp(L-t)}{t+\varepsilon_\perp(L-t)} .
\]

There is no \(1/q\) here: the cell-averaged charge is \(-iqP_Lt/L\), in which \(P_z\) is absent. The error is of another kind. A periodic potential must undo its step across the vacuum, so it falls from \(F_{\rm odd}\) to zero at \(L/2\). The vacuum holds the field

\[
E_{\rm vac}=\frac{2F_{\rm odd}}{L-t}=\frac{\varepsilon_\perp d_z}{\varepsilon_0[t+\varepsilon_\perp(L-t)]},
\]

whereas the field outside an isolated slab vanishes as \(q\to0\).

The effective charge is affected too. With \(E_z=-Rd_z/(\varepsilon_0t)\) inside the slab, the total dipole in the stack is \(d_z[\varepsilon_\perp-(\varepsilon_\perp-1)R]=d_z\,\varepsilon_\perp L/[t+\varepsilon_\perp(L-t)]\). A normal charge taken from an untruncated cell must be divided by this last factor before it enters the boxed formula.

## Stage 4: cutting the interaction

Keep the periodic cell, but let charges interact only when \(|z-z'|<L/2\). For \(G=2\pi n/L\) the kernel becomes

\[
\int_{-L/2}^{L/2}\frac{e^{-q|z|}}{2q}e^{-iGz}dz
=\frac1q\left[\frac{e^{-qz}(G\sin Gz-q\cos Gz)}{q^2+G^2}\right]_0^{L/2}
=\frac{1-e^{-qL/2}\cos(GL/2)}{q^2+G^2},
\]

since \(\sin(GL/2)=0\). At \(G=0\) and small \(q\) it behaves as \(L/(2q)\), where the uncut kernel has \(1/q^2\): the three-dimensional singularity is gone.

Ionic and induced charges of the model lie within the slab, at most \(t\) apart. For \(L>2t\) they interact as in the isolated layer, and no image is felt. A point outside the slab sees the right potential if \(|z|+t/2<L/2\). In a real calculation \(t\) must be replaced here by the full extent of the charge, including its tails.

The same electrostatics must be used in interpolation. One subtracts the analytic long-range vertex on a coarse grid, interpolates the smooth remainder and adds the analytic part back. If the coarse data come from an uncut cell and the isolated formula is subtracted, the remainder still contains \(1/q\) and is not smooth.

## Stage 5: numbers

The parameters are rough round values in the regime of a Janus dichalcogenide monolayer such as MoSSe, whose two faces differ, so that normal dipoles can scatter within a band. They are \(A=0.0887\ \mathrm{nm^2}\), \(t=0.6\) nm, \(\varepsilon_\parallel=15\), \(\varepsilon_\perp=6\), phonon energy 45 meV, mode mass 50 u, and charges 1 (in-plane) and 0.1 (normal). For simplicity, separate in-plane and normal modes share this energy and mass. The electron has mass \(0.5\,m_e\) and sits in the plane \(z=0.03\) nm.

The amplitude is \(u=3.048\) pm, so \(d_L=0.003048/0.0887=0.0344\ e/\mathrm{nm}\). With \(e/\varepsilon_0=18.095\) V nm, the limit \(q\to0\) is \(18.095\times0.03437/2=0.311\) eV. The in-plane vertex in meV is:

| \(q\) (nm⁻¹) | isolated | \(L=2\) nm | \(L=10\) nm | 3D formula, \(L=2\) nm |
|---|---|---|---|---|
| 0.01 | 298 | 5980 | 3381 | 5980 |
| 0.10 | 215 | 598 | 350 | 598 |
| 0.30 | 133 | 200 | 140 | 199 |
| 1.00 | 57.1 | 61.3 | 57.1 | 59.8 |

At \(q=0.01\ \mathrm{nm^{-1}}\) a period five times longer lowers the false value by a factor of only 1.8. The reason is in \(L+(\varepsilon_\parallel-1)t\), which rises from 10.4 to 18.4 nm: the slab's own screening supplies 8.4 nm of it in both cases.

At \(q=1\ \mathrm{nm^{-1}}\) the columns nearly agree because \(x=4.5\) dominates. The thin-slab denominators are \(1+4.5=5.5\) for the isolated slab, \(0.60+4.5=5.1\) for the stack and \(0.7+4.5=5.2\) for the 3D formula. Agreement at such \(q\) says little about small \(q\).

Without truncation, 1% accuracy at \(q=0.1\ \mathrm{nm^{-1}}\), where \(x=0.45\), needs \(L=0.6+\ln[2/(0.01\times1.45)]/0.1=49.9\) nm. A numerical solution of the slab equation at that period shows an excess of 1.00%. With truncation 2 nm is enough: at the same \(q\) and \(z=0.15\) nm, a plane-wave solution of the screened slab gives 214.73 meV with the cut kernel and 598.13 meV with the uncut one, against 214.74 meV for the isolated slab.

For the normal mode at \(q=0.005\ \mathrm{nm^{-1}}\), the electron plane gives 3.11 meV isolated and 2.90 meV in the 2 nm stack, the ratio \(R=0.933\). An electron at \(z=0.5\) nm, outside the slab, has 31.1 and 20.7 meV. Its extra loss is the linear fall across the vacuum, \((1-0.5)/(1-0.3)=0.71\). The spurious vacuum field is 0.415 MV/cm for one zero-point amplitude. A normal charge from this cell would be too large by the factor \(6\times2/(0.6+6\times1.4)=1.33\).

## Stage 6: what it does to scattering

For absorption within one parabolic valley, the golden rule gives

\[
\Gamma=\frac{2\pi}{\hbar}n_{\rm ph}A\int\frac{d^2k'}{(2\pi)^2}|g|^2\delta(E_{k'}-E_k-\hbar\omega)
=\frac{n_{\rm ph}Am}{\hbar^3}\,\overline{|g|^2}.
\]

The radial integral yields \(m/\hbar^2\), and the bar is an average over the final angle. An electron at rest absorbs at \(q_0=\sqrt{2m\omega/\hbar}=0.768\ \mathrm{nm^{-1}}\), where the full slab solution gives 70.4 meV and the thin-slab formula 69.7 meV. At 300 K, \(n_{\rm ph}=0.2127\) and the in-plane mode gives a rate of 0.93 ps⁻¹. The 2 nm stack gives 1.17 ps⁻¹, too high by 26%. At energy \(k_BT\) the rates are 0.82 and 1.17 ps⁻¹, an excess of 42%. Such an electron also reaches smaller \(q\), down to \(k'-k=0.38\ \mathrm{nm^{-1}}\), where the image error is larger.

These rates use a fixed phonon energy. The field \(E_L=-iq\phi=-qd_L/[2\varepsilon_0(T+x)]\) acts back on the ions, and \(M\omega^2u=M\omega_0^2u-eZE_L\) gives

\[
\omega^2=\omega_0^2+\frac{e^2Z^2q}{2\varepsilon_0AM(T+x)} .
\]

For the isolated layer the added term vanishes as \(q\to0\) and raises the energy by 0.16 meV at \(q_0\). In the 2 nm stack it tends instead to a constant, a false splitting of 0.18 meV at \(q\to0\).

## Against a real layer

The chosen values are rough, and the normal charge and the electron plane are the least certain. The thickness \(t\) is a convention; the response of the layer fixes only \((\varepsilon_\parallel-1)t\) and \((1-1/\varepsilon_\perp)t\). With these held fixed, raising \(t\) from 0.6 to 1.0 nm moves the in-plane \(|g(q_0)|\) only from 70.4 to 70.2 meV. The normal vertex is not protected in this way: with \(s=z/h\) and the electron plane fixed, it falls from 3.11 to 1.86 meV. A layer in a device usually rests on a dielectric, which breaks the assumption of vacuum on both sides. In the thin-slab denominator, a substrate of permittivity \(\varepsilon_s\) replaces the outward flux factor \(1+1\) by \(1+\varepsilon_s\), hence 1 by \((1+\varepsilon_s)/2\). For \(\varepsilon_s=3.9\) this multiplies \(|g(q_0)|\) by \(4.46/5.91=0.75\); the full slab equation gives 0.78. With everything else fixed, the rate at rest falls by the square, to about 0.6 of its value, a larger change than the image error there. These numbers treat \(\varepsilon_s\) as independent of frequency. In a polar substrate such as SiO₂, whose static permittivity is about 3.9, the value at the phonon frequency can differ considerably. The substrate's own phonons can also mix with those of the layer and scatter electrons themselves. These effects are left out.

Static screening by \(10^{11}\ \mathrm{cm^{-2}}\) nondegenerate carriers, placed at midplane and taken in the long-wavelength (Debye) form, multiplies \(|g(q_0)|\) by 0.90. At \(q_0\) this overstates the effect for two reasons. The response of the carriers weakens once \(q\) is comparable with their thermal wavevector \(\sqrt{2mk_BT}/\hbar=0.58\ \mathrm{nm^{-1}}\), and at this \(q\) they do not follow a field oscillating at the phonon frequency as they would a static one. The random-phase response of a Maxwell gas at the phonon frequency gives 0.96 at \(q_0\), and at \(q=0.38\ \mathrm{nm^{-1}}\) it gives 1.08, an enhancement instead of screening. The static factor is therefore an indication of size, not a correction to apply to the rate. The carrier density is 0.9% of the thermal band density for two valleys, so degeneracy is negligible. Spreading the electron over the slab changes \(|g(q_0)|\) by −0.2% for a density \(\propto\cos^2(\pi z/t)\) and by −0.6% for a uniform one. The next term of the multipole expansion is the quadrupole. Its in-plane component \(Q_{xx}\), with \(x\) along \(\mathbf q\), has relative size \(qQ_{xx}/2Z\), or 8% in amplitude for an assumed value of 0.2 \(e\) nm. For real \(Z\) and \(Q_{xx}\) it is a quarter period out of phase with the in-plane dipole term, so by itself it adds only about 0.6% to \(|g|^2\) here. Its share grows with \(q\). A layer without a mirror plane also allows \(Q_{xz}\), the first moment along \(z\) of the in-plane polarization. Its charge is proportional to \(iq\,\delta'(z)\), in phase with the dipole term, so it enters \(|g|^2\) linearly for an electron off the midplane. A polarization varying linearly across the slab with an unscreened \(Q_{xz}=\pm0.2\ e\) nm changes \(|g(q_0)|^2\) at \(z=0.03\) nm by about ±3%. Acoustic and intervalley scattering are absent, so these rates do not by themselves give a mobility.

The complete numerical output follows.

## Numbers as computed

```
Lattice constant 0.32 nm, cell area 0.0887 nm^2
Slab thickness 0.6 nm, eps_par 15.0, eps_perp 6.0
Mode charges: in-plane 1.0 e, out-of-plane 0.1 e
Mode mass 50.0 u, phonon energy 45 meV
Electron mass 0.5 m_e, temperature 300 K
Electron plane 0.03 nm, remote plane 0.5 nm
e/eps0 = 18.095 V nm
Zero-point amplitude 3.048 pm
Dipole per area: d_L 0.03437 e/nm, d_z 0.003437 e/nm
In-plane |g| at q -> 0, isolated: 311.0 meV
In-plane |g| (meV) at electron plane; columns: q (1/nm),
  isolated, L=2 nm, L=4 nm, L=10 nm, 3D formula for L=2 nm
   0.01    297.6   5979.8   5015.5   3381.2   5979.8
   0.03    274.2   1993.3   1672.2   1130.5   1993.3
   0.10    214.9    598.2    503.0    350.3    598.0
   0.30    132.9    199.8    171.2    139.5    199.3
   1.00     57.1     61.3     57.8     57.1     59.8
Log slope of |g| near q=0.005/nm: isolated -0.031, periodic -1.000
Out-of-plane |g|, q=0.005/nm (meV): isolated, L=2 nm
  electron plane: 3.11, 2.90
  remote plane: 31.06, 20.73
Step reduction factor by images, L=2 nm: 0.933
Spurious vacuum field, L=2 nm: 0.415 MV/cm
Plane waves, L=2 nm, q=0.1/nm, z=0.15 nm, |g| (meV):
  in-plane: isolated 214.74, truncated 214.73, untruncated 598.13
  out-of-plane: isolated 15.45, truncated 15.45, untruncated 14.49
Period for 1% error at q=0.1/nm, untruncated: 49.9 nm
  error found there: 1.00 %
q0 for absorption at rest: 0.768 1/nm, x = 3.458
|g(q0)| isolated: full 70.37 meV, thin-slab 69.75 meV
Phonon occupation 0.2127
Rate at rest (1/ps): isolated 0.931, L=2 nm 1.174, ratio 1.261
Rate at E=kT (1/ps): isolated 0.822, L=2 nm 1.171, ratio 1.425
LO shift: isolated at q0 0.164 meV, spurious at q->0, L=2 nm 0.182 meV
Neglected effects at q0:
  substrate eps 3.9: |g| times 0.777
  free carriers 1e+11 cm^-2, static: |g| times 0.901
  degeneracy n/N_band = 0.0093
  electron spread over slab: |g| changes -0.24 %
  quadrupole (assumed 0.2 e nm): 7.7 % of the dipole term
```
